**Dynamic against static screening of LO-phonon scattering**

The program tests the statement that free carriers divide the LO-phonon coupling by the dynamic function κ(q, ω_LO), which tends to 1 − r for long waves, with r = (ω_p/ω_LO)². Here ω_p is the plasma frequency, ω_LO the phonon frequency, q the wave number and k_L = √(2mω_LO/ħ). It asserts that the coupled-mode strengths agree with the diagonalization of two charged oscillators, and that the finite-q response agrees with a separate angle-first integration and has the right long-wave and static limits. It also asserts the golden-rule prefactor, and checks the dilute-gas rate and friction integrals against state-by-state sums. For round parameters in the regime of n-type GaN (10¹⁸ cm⁻³, 300 K), the output shows r = 0.158 and antiscreening up to q = 0.76 k_L. The mean absorption rate relative to the unscreened one is 0.63 with the static long-wave form 1 + (q_s/q)², applied here at all q, and 1.00 with dynamic screening. The rates hold the phonon at its bare frequency, and the friction ratios assume phonons in equilibrium. The printed phonon widths show that drag would strongly alter the friction.

## Program and output

```python
# Result under test: free carriers divide the LO-phonon coupling by the dynamic
# kappa(q, w_LO). For long waves kappa = 1 - r with r = (w_p/w_LO)^2, so r < 1
# antiscreens, whereas the static form 1 + (q_s/q)^2 always suppresses.
# Reduced units: energy in hbar*w_LO, wave number in k_L = sqrt(2 m w_LO/hbar).
# x = q/k_L, t = kT/(hbar w_LO), mu = chemical potential from the band edge.
# g(p) = Fermi occupation integrated over transverse momentum (divided by pi).
# kappa = 1 + r*A/(2 x^2), where A is the carrier-averaged response.
# Model parameters are round, rough values in the regime of n-type GaN.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

MASS = 0.2 * sc.m_e
E_LO = 0.090 * sc.e
EPS_INF, EPS_STATIC = 5.4, 9.5
W_LO = E_LO / sc.hbar
K_L = np.sqrt(2 * MASS * W_LO / sc.hbar)
TO2 = EPS_INF / EPS_STATIC          # (w_TO/w_LO)^2
DELTA = 1 - TO2
NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)
NODES_S, WEIGHTS_S = np.polynomial.legendre.leggauss(100)


def grid(lo, hi, small=False):
    z, w = (NODES_S, WEIGHTS_S) if small else (NODES, WEIGHTS)
    return 0.5 * (hi - lo) * z + 0.5 * (hi + lo), 0.5 * (hi - lo) * w


def plasma_ratio(n, mass=MASS):
    return n * sc.e**2 / (sc.epsilon_0 * EPS_INF * mass) / W_LO**2


class Gas:
    def __init__(self, n, temperature):
        self.n, self.t = n, sc.k * temperature / E_LO
        self.r = plasma_ratio(n)
        self.p, self.wp = grid(-6, 6)

        def mismatch(mu):
            self.mu = mu
            total = np.sum(self.wp * self.g(self.p))
            return np.log(total * K_L**3 / (4 * np.pi**2 * n))
        self.mu = brentq(mismatch, -9, 4)
        self.G = np.sum(self.wp * self.g(self.p))
        occupation = expit((self.mu - self.p**2) / self.t)
        self.A_static = np.sum(self.wp * occupation) / self.G
        self.qs2 = self.r * self.A_static / 2
        self.N = 1 / np.expm1(1 / self.t)

    def g(self, p):
        return self.t * np.logaddexp(0, (self.mu - p**2) / self.t)

    def hilbert(self, a):
        # principal value of the integral of g(p)/(p-a)
        b = abs(a)
        s, w = grid(max(0.0, b - 5), b + 5)
        value = np.sum(w * (self.g(b + s) - self.g(b - s)) / s)
        return value if a >= 0 else -value

    def response(self, x, w=1.0):
        a1, a2 = -(x*x - w) / (2*x), -(x*x + w) / (2*x)
        real = self.hilbert(a1) + self.hilbert(a2)
        imag = np.pi * (self.g(a1) - self.g(a2))
        return (real + 1j * imag) / (2 * x * self.G)

    def kappa(self, x):
        return 1 + self.r * self.response(x) / (2 * x * x)

    def static_kappa(self, x):
        return 1 + self.qs2 / x**2

    def prepare(self):
        u, wu = grid(-2.3, 2.3)
        self.x = np.exp(u)
        a1 = (1 - self.x**2) / (2 * self.x)
        a2 = (1 + self.x**2) / (2 * self.x)
        self.weight = wu * (self.g(a1) - self.g(a2)) / self.G
        self.k_dyn = np.array([self.kappa(x) for x in self.x])
        return self

    def ratios(self, power):
        w = self.weight * self.x**power
        static = np.sum(w / self.static_kappa(self.x)**2) / np.sum(w)
        dynamic = np.sum(w / abs(self.k_dyn)**2) / np.sum(w)
        return static, dynamic


def upper_mode(r):
    # squared frequency and residue, relative to the bare LO phonon
    y = 0.5 * (1 + r + np.sqrt((1 + r)**2 - 4 * r * TO2))
    k = 1 - r / y
    return y, 1 / (k**2 + DELTA * r / y**2)


# Coupled modes: explicit diagonalization of two charged oscillators.
for r_test in (0.05, 0.2, 0.6, 0.95, 1.0):
    cross = np.sqrt(r_test * DELTA)
    values, vectors = np.linalg.eigh([[1.0, cross], [cross, r_test]])
    charge = np.array([np.sqrt(DELTA), np.sqrt(r_test)])
    strength = (charge @ vectors[:, 1])**2 / DELTA
    if abs(r_test - 1) > 1e-12:
        assert abs(strength / upper_mode(r_test)[1] - 1) < 1e-10
    assert abs(values[1] - upper_mode(r_test)[0]) < 1e-12
    assert strength / np.sqrt(values[1]) > 1

gas = Gas(1e24, 300.0).prepare()
t, r = gas.t, gas.r

# Response at finite q: integrate over angle first, then over |k|.
x0 = 1.3
k1, k2 = (x0**2 - 1) / (2*x0), (x0**2 + 1) / (2*x0)


def fermi(k):
    return expit((gas.mu - k*k) / t)


def angular(k):
    total = 0.0
    for shift in (-1, 1):
        c = x0**2 + shift
        total += np.log(abs((c + 2*k*x0) / (c - 2*k*x0)))
    return k * fermi(k) * total / (4 * x0)


norm = quad(lambda k: k*k*fermi(k), 0, 5)[0]
re_direct = sum(quad(angular, lo, hi, limit=200)[0]
                for lo, hi in ((0, k1), (k1, k2), (k2, 5))) / norm
im_direct = np.pi * quad(lambda k: k*fermi(k), k1, k2)[0] / (4*x0*norm)
assert abs(gas.response(x0) - (re_direct + 1j*im_direct)) < 1e-6

# The two limits: long wave at fixed frequency, and slow field at fixed q.
assert abs(gas.kappa(0.05) - (1 - r)) < 2e-3
assert abs(gas.response(0.05, 1e-5) / gas.A_static - 1) < 5e-3

# Golden-rule prefactor for a carrier at rest, with a narrow Gaussian delta.
inverse_eps = 1 / EPS_INF - 1 / EPS_STATIC
alpha = (sc.e**2 / (4*np.pi*sc.epsilon_0*sc.hbar) * inverse_eps
         * np.sqrt(MASS / (2 * E_LO)))
coupling = sc.e**2 * E_LO * inverse_eps / (2 * sc.epsilon_0)
sigma = 0.01
xs, ws = grid(0.9, 1.1)
delta = np.exp(-(xs**2 - 1)**2 / (2*sigma**2)) / (sigma*np.sqrt(2*np.pi))
golden = (2*np.pi/sc.hbar * gas.N * coupling * K_L
          / (2*np.pi**2*E_LO) * np.sum(ws*delta))
assert abs(golden / (2*alpha*W_LO*gas.N) - 1) < 1e-3

# Mean rate at low density against the state-by-state average.
dilute = Gas(1e20, 300.0).prepare()
ks, wk = grid(0, 5)
maxwell = ks**2 * np.exp(-ks**2 / t)
by_state = np.sum(wk*maxwell*np.arcsinh(ks)/ks) / np.sum(wk*maxwell)
by_q = (dilute.N + 1) * np.sum(dilute.weight)
assert abs(by_q / (2 * by_state) - 1) < 1e-3 or abs(by_q / by_state - 1) < 1e-3
RATE_FACTOR = by_state / by_q
assert abs(RATE_FACTOR - 1) < 1e-3

# Friction: absorption and emission from each state of a drifted Maxwellian.


def screen(q):
    return 1 / (1 + gas.qs2 / q**2)**2


direct = 0.0
for k, w in zip(*grid(0, 5, True)):
    root = np.sqrt(k*k + 1)
    u, wu = grid(np.log(root - k), np.log(root + k), True)
    q = np.exp(u)
    direct += (w*k*np.exp(-k*k/t) * gas.N
               * np.sum(wu*screen(q)*(q*q - 1)/2))
    # here k serves as sqrt(K^2-1) for an emitting carrier of wave number K
    direct += (w*k*np.exp(-(1 + k*k)/t) * (gas.N + 1)
               * np.sum(wu*screen(q)*(q*q + 1)/2))
u, wu = grid(-2.3, 2.3)
q = np.exp(u)
single = gas.N*t/2*np.sum(wu*q*q*screen(q)*np.exp(-(q - 1/q)**2/(4*t)))
assert abs(direct / single - 1) < 1e-5

rate_static, rate_dynamic = gas.ratios(0)
fric_static, fric_dynamic = gas.ratios(2)
assert rate_static < rate_dynamic and fric_static < fric_dynamic
assert abs(rate_dynamic - 1) < abs(rate_static - 1)
x_cross = brentq(lambda x: abs(gas.kappa(x)) - 1, 0.3, 1.0)
rate_bare = (2*alpha*W_LO*gas.N*(gas.N + 1)*np.sum(gas.weight))

# Sizes of neglected effects.
mobility = 0.03                     # m^2/Vs, rough input
tau = mobility * MASS / sc.e
k_damped = 1 - r / (1 + 1j/(W_LO*tau))
lifetime = 1e-12                    # s, rough LO-phonon decay time
width_decay = sc.hbar / lifetime / sc.e * 1e3
k_one = gas.kappa(1.0)
width_el = DELTA * k_one.imag / abs(k_one)**2 * E_LO / sc.e * 1e3
shift = 0.5 * DELTA * ((1/gas.k_dyn).real - 1)
mean_shift = np.sum(gas.weight*shift) / np.sum(gas.weight)
bose_change = np.expm1(1/t) / np.expm1((1 + mean_shift)/t)
field = 1e5                         # V/m
heating = mobility * field**2 * lifetime * 1e3
gap = 3.4                           # eV, rough input
energy = (E_LO + 1.5*sc.k*300) / sc.e
y_up, residue = upper_mode(r)
meV = E_LO / sc.e * 1e3

print(f"Mass {MASS/sc.m_e:.2f} m0; LO energy {meV:.1f} meV")
print(f"eps_inf {EPS_INF:.1f}; eps_static {EPS_STATIC:.1f}")
print(f"TO energy {meV*np.sqrt(TO2):.2f} meV")
print(f"Density {gas.n*1e-6:.1e} cm^-3; temperature 300 K")
print(f"Plasma energy {meV*np.sqrt(r):.2f} meV; r = {r:.4f}")
print(f"Density at w_p = w_LO: {gas.n/r*1e-6:.2e} cm^-3")
print(f"mu/kT = {gas.mu/t:.3f}; kT = {t*meV:.2f} meV")
print(f"k_L = {K_L*1e-9:.4f} nm^-1")
print(f"Static q_s = {K_L*np.sqrt(gas.qs2)*1e-9:.4f} nm^-1")
print(f"Static length 1/q_s = {1e9/(K_L*np.sqrt(gas.qs2)):.3f} nm")
print(f"q_s^2 / Debye value = {gas.A_static*t:.4f}")
print(f"Long-wave kappa = {1-r:.4f}; 1/kappa^2 = {1/(1-r)**2:.4f}")
print("q/k_L, q (nm^-1), Re kappa, Im kappa, dynamic, static factor")
for x in (0.1, 0.3, 0.5, 0.7, 1.0, 2.0):
    k = gas.kappa(x)
    print(f"{x:.1f} {x*K_L*1e-9:.4f} {k.real:.4f} {k.imag:.4f} "
          f"{1/abs(k)**2:.4f} {1/gas.static_kappa(x)**2:.5f}")
print(f"Antiscreening ends at q/k_L = {x_cross:.4f}, "
      f"q = {x_cross*K_L*1e-9:.4f} nm^-1")
print(f"Upper coupled mode {meV*np.sqrt(y_up):.2f} meV")
print(f"Its residue / bare LO = {residue:.4f}; "
      f"spectral weight / bare = {residue/np.sqrt(y_up):.4f}")
r6 = plasma_ratio(6e24)
y6, res6 = upper_mode(r6)
print(f"At 6e18 cm^-3: r = {r6:.4f}, 1/(1-r)^2 = {1/(1-r6)**2:.1f}, "
      f"mode residue ratio = {res6:.3f}")
print(f"Froehlich alpha = {alpha:.4f}; phonon occupation {gas.N:.5f}")
print(f"Mean absorption rate, unscreened: {rate_bare:.3e} s^-1")
print(f"Same, static screening: {rate_bare*rate_static:.3e} s^-1")
print(f"Same, dynamic screening: {rate_bare*rate_dynamic:.3e} s^-1")
print(f"Rate / unscreened: static {rate_static:.4f}, "
      f"dynamic {rate_dynamic:.4f}")
print(f"Friction / unscreened: static {fric_static:.4f}, "
      f"dynamic {fric_dynamic:.4f}")
print("Other cases: cm^-3, K, r, rate static, rate dynamic")
for n, temp in ((1e23, 300.), (2e24, 300.), (1e24, 450.)):
    other = Gas(n, temp).prepare()
    a, b = other.ratios(0)
    print(f"{n*1e-6:.0e} {temp:.0f} {other.r:.4f} {a:.4f} {b:.4f}")
print(f"Mobility input {mobility*1e4:.0f} cm2/Vs: hbar/tau = "
      f"{sc.hbar/tau/sc.e*1e3:.2f} meV")
print(f"Long-wave factor with this damping: {1/abs(k_damped)**2:.4f}")
for scale in (0.9, 1.1):
    rm = plasma_ratio(gas.n, scale*MASS)
    print(f"Long-wave factor, mass x {scale:.1f}: {1/(1-rm)**2:.4f}")
print(f"Velocity-mass rise 2E/gap (no free-electron term) at E = {energy*1e3:.1f} meV, "
      f"gap {gap:.1f} eV: {200*energy/gap:.1f} %")
print(f"Rate-weighted phonon shift {mean_shift*meV:.3f} meV; "
      f"occupation changes by factor {bose_change:.4f}")
print(f"Energy gain at {field*1e-5:.0f} kV/cm in "
      f"{lifetime*1e12:.0f} ps: {heating:.3f} meV")
print(f"Phonon width at k_L from carriers {width_el:.3f} meV; "
      f"from {lifetime*1e12:.0f} ps decay {width_decay:.3f} meV")
print(f"Decay share of phonon width at k_L: "
      f"{width_decay/(width_decay+width_el):.4f}")
print("every check passed")
```

It prints:

```
Mass 0.20 m0; LO energy 90.0 meV
eps_inf 5.4; eps_static 9.5
TO energy 67.85 meV
Density 1.0e+18 cm^-3; temperature 300 K
Plasma energy 35.73 meV; r = 0.1576
Density at w_p = w_LO: 6.34e+18 cm^-3
mu/kT = -0.652; kT = 25.85 meV
k_L = 0.6873 nm^-1
Static q_s = 0.3349 nm^-1
Static length 1/q_s = 2.986 nm
q_s^2 / Debye value = 0.8654
Long-wave kappa = 0.8424; 1/kappa^2 = 1.4092
q/k_L, q (nm^-1), Re kappa, Im kappa, dynamic, static factor
0.1 0.0687 0.8393 0.0000 1.4194 0.00163
0.3 0.2062 0.8002 0.0018 1.5619 0.07556
0.5 0.3437 0.7503 0.1607 1.6984 0.26307
0.7 0.4811 0.9331 0.2335 1.0809 0.45375
1.0 0.6873 1.0495 0.1180 0.8966 0.65308
2.0 1.3747 1.0130 0.0025 0.9745 0.89108
Antiscreening ends at q/k_L = 0.7611, q = 0.5231 nm^-1
Upper coupled mode 93.28 meV
Its residue / bare LO = 1.2706; spectral weight / bare = 1.2259
At 6e18 cm^-3: r = 0.9457, 1/(1-r)^2 = 339.3, mode residue ratio = 3.049
Froehlich alpha = 0.4395; phonon occupation 0.03174
Mean absorption rate, unscreened: 3.565e+12 s^-1
Same, static screening: 2.250e+12 s^-1
Same, dynamic screening: 3.578e+12 s^-1
Rate / unscreened: static 0.6311, dynamic 1.0034
Friction / unscreened: static 0.7371, dynamic 0.9509
Other cases: cm^-3, K, r, rate static, rate dynamic
1e+17 300 0.0158 0.9368 1.0008
2e+18 300 0.3152 0.4902 0.9943
1e+18 450 0.1576 0.6984 0.9893
Mobility input 300 cm2/Vs: hbar/tau = 19.29 meV
Long-wave factor with this damping: 1.3843
Long-wave factor, mass x 0.9: 1.4697
Long-wave factor, mass x 1.1: 1.3625
Velocity-mass rise 2E/gap (no free-electron term) at E = 128.8 meV, gap 3.4 eV: 7.6 %
Rate-weighted phonon shift -0.268 meV; occupation changes by factor 1.0108
Energy gain at 1 kV/cm in 1 ps: 0.300 meV
Phonon width at k_L from carriers 4.110 meV; from 1 ps decay 0.658 meV
Decay share of phonon width at k_L: 0.1380
every check passed
```
